# Debugging a numerical check: Maximum Strain Relief from a Fixed Number of Blocked Threading Dislocations

```python
"""
Result under test: a film holds N0 threading dislocations per area, half gliding
along x and half along y. None is added. A thread reaching a misfit line of the
other array is stopped for good with probability p. The terminal strain relief
along each axis is   relief = b_eff * sqrt(N0 / p).
b_eff : in-plane edge component of the Burgers vector, normal to the line
rho   : misfit lines per length in one array (= line length per area)
tau   : time scale 2 / (speed * sqrt(N0 * p)) of the law rho = rho_max tanh(t/tau)
The simulation follows single threads and knows only the rule for one crossing.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def simulate(n_threads, p, share_x, seed):
    """Threads of unit density and unit speed in a periodic square."""
    rng = np.random.default_rng(seed)
    width = np.sqrt(n_threads)
    n_x = int(round(share_x * n_threads))
    n_y = n_threads - n_x
    start_x = rng.random((n_x, 2)) * width
    start_y = rng.random((n_y, 2)) * width
    sign_x = rng.choice([-1.0, 1.0], n_x)
    sign_y = rng.choice([-1.0, 1.0], n_y)
    # glide distance of each thread to the crossing point of each pair of tracks
    dist_x = (sign_x[:, None] * (start_y[None, :, 0] - start_x[:, None, 0])) % width
    dist_y = (sign_y[None, :] * (start_x[:, None, 1] - start_y[None, :, 1])) % width
    reach = min(width, 12 / np.sqrt(p))   # practically all threads stop earlier
    later = np.maximum(dist_x, dist_y)
    ix, iy = np.nonzero(later < reach)
    order = np.argsort(later[ix, iy])
    ix, iy = ix[order], iy[order]
    length_x, length_y = [reach] * n_x, [reach] * n_y
    crossings = 0
    for first in range(0, len(ix), 200000):
        ci, cj = ix[first:first + 200000], iy[first:first + 200000]
        chance = rng.random(len(ci)).tolist()
        for i, j, a, b, u in zip(ci.tolist(), cj.tolist(), dist_x[ci, cj].tolist(),
                                 dist_y[ci, cj].tolist(), chance):
            if length_x[i] >= a and length_y[j] >= b:   # both really get there
                crossings += 1
                if u < p:                               # the later one is stopped
                    if a > b:
                        length_x[i] = a
                    else:
                        length_y[j] = b
    return np.array(length_x), np.array(length_y), crossings, n_threads


def averages(n_threads, p, share_x, seeds):
    """Geometric-mean density, crossing ratio, density at tau; scaled by theory."""
    rows = []
    tau = 2 / np.sqrt(p)
    for seed in seeds:
        lx, ly, crossings, area = simulate(n_threads, p, share_x, seed)
        rho_x, rho_y = lx.sum() / area, ly.sum() / area
        early = np.sqrt(np.minimum(lx, tau).sum() * np.minimum(ly, tau).sum()) / area
        rows.append([np.sqrt(rho_x * rho_y) * np.sqrt(p),
                     crossings / area / (rho_x * rho_y), early * np.sqrt(p)])
    return np.mean(rows, axis=0)


# --- single-thread simulation against the derived laws
# Tolerance: about 3 % sampling noise, plus a part proportional to p, because
# correlations between neighbouring lines fade only when each thread crosses many.
sim_002 = averages(3000, 0.02, 0.5, (1, 2, 3))
sim_010 = averages(3000, 0.10, 0.5, (4, 5, 6))
sim_uneq = averages(3000, 0.10, 0.4, (7, 8, 9))
sim_one = averages(3000, 1.00, 0.5, (10, 11, 12))
for result, p_sim in ((sim_002, 0.02), (sim_010, 0.10), (sim_uneq, 0.10)):
    tolerance = 0.03 + 0.4 * p_sim
    assert abs(result[0] - 1) < tolerance, result
    assert abs(result[1] - 1) < tolerance, result
for result, p_sim in ((sim_002, 0.02), (sim_010, 0.10)):
    assert abs(result[2] / np.tanh(1) - 1) < 0.03 + 0.4 * p_sim, result


# --- rate equations integrated numerically
def integrate_rates(n_x, n_y, v_x, v_y, p, t_end):
    def rates(t, y):
        mx, my, rx, ry = y
        return [-p * v_x * mx * ry, -p * v_y * my * rx, v_x * mx, v_y * my]
    return solve_ivp(rates, (0, t_end), [n_x, n_y, 0, 0], method="DOP853",
                     rtol=1e-10, atol=1e-12).y[:, -1]


p_ode = 0.3
uneq = integrate_rates(0.4, 0.6, 2.0, 1.0, p_ode, 300.0)
assert abs(uneq[2] * uneq[3] * p_ode - 1) < 1e-5
assert abs(uneq[2] / uneq[3] - 1) > 0.05          # the arrays really differ
part = integrate_rates(0.4, 0.6, 2.0, 1.0, p_ode, 1.5)
assert abs(part[0] + part[1] + p_ode * part[2] * part[3] - 1) < 1e-7
half_way = integrate_rates(0.5, 0.5, 1.0, 1.0, p_ode, 2 / np.sqrt(p_ode))
assert abs(half_way[2] * np.sqrt(p_ode) - np.tanh(1)) < 1e-7

# --- worked example: rough typical values for SiGe on Si(001)
a_si, a_ge, x_ge = 0.543e-9, 0.566e-9, 0.20
N0, p = 1e6 * 1e4, 0.02
thickness, wafer = 100e-9, 0.200
poisson, biaxial_modulus = 0.28, 180e9
speed, temp, temp_low, activation = 1e-6, 823.0, 723.0, 2.2

burgers = a_si / 2 * np.array([1, 0, 1])
line = np.array([1, 1, 0]) / np.sqrt(2)
across = np.cross([0, 0, 1], line)
b = np.linalg.norm(burgers)
b_eff = abs(burgers @ across)
cos_line = abs(burgers @ line) / b
assert abs(b_eff / b - 0.5) < 1e-12 and abs(cos_line - 0.5) < 1e-12

rho_max = np.sqrt(N0 / p)
relief = b_eff * rho_max
glide = 2 / np.sqrt(N0 * p)
tau = glide / speed
time95 = tau * np.arctanh(0.95)
misfit = x_ge * (a_ge - a_si) / a_si
# strain at which the force on a thread balances the misfit line tension
strain_eq = (b * (1 - poisson * cos_line**2) * (np.log(thickness / b) + 1)
             / (8 * np.pi * (1 + poisson) * (b_eff / b) * thickness))
excess = misfit - strain_eq
assert 0 < relief < excess                        # blocking is the limit here
N_full = p * (excess / b_eff)**2


# --- neglected effects for these numbers
def blocked(r):
    """Threads stopped, over N0, if p grows as 1/(remaining excess strain)."""
    return quad(lambda s: 2 * s / (1 - s * relief / excess), 0, r)[0]


relief_change = brentq(lambda r: blocked(r) - 1, 0.5, 1.0) - 1


def meetings(density):
    """Opposite threads within one film thickness of a glide path (1 in 8)."""
    return 2 * thickness * 2 / np.sqrt(density * p) * density / 8


slowdown = np.exp(activation * q_e / k_B * (1 / temp_low - 1 / temp))
edge_share = glide / wafer
assert edge_share < 0.01 and abs(relief_change) < 0.05

print("SIMULATION, each value divided by the mean-field prediction")
print(f"terminal density, p = 0.02, equal arrays: {sim_002[0]:.3f}")
print(f"terminal density, p = 0.10, equal arrays: {sim_010[0]:.3f}")
print(f"terminal density, p = 1, equal arrays: {sim_one[0]:.3f}")
print(f"geometric mean density, p = 0.10, threads 40:60: {sim_uneq[0]:.3f}")
print(f"crossings per area / (rho_x rho_y), p = 0.02: {sim_002[1]:.3f}")
print(f"density at t = tau / terminal prediction, p = 0.02: {sim_002[2]:.3f}")
print(f"tanh(1): {np.tanh(1):.3f}")
print("RATE EQUATIONS, threads 40:60, speeds 2:1, p = 0.3, N0 = 1")
print(f"terminal rho_x, rho_y: {uneq[2]:.4f}, {uneq[3]:.4f}")
print(f"p rho_x rho_y / N0: {uneq[2] * uneq[3] * p_ode:.6f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"lattice constants Si, Ge: {a_si*1e9:.3f}, {a_ge*1e9:.3f} nm")
print(f"Ge fraction: {x_ge:.2f}")
print(f"initial threads N0: {N0*1e-4:.1e} cm^-2")
print(f"blocking probability p: {p:.2f}")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"wafer width: {wafer*1e3:.0f} mm")
print(f"Poisson ratio: {poisson:.2f}")
print(f"biaxial modulus: {biaxial_modulus*1e-9:.0f} GPa")
print(f"glide speed: {speed*1e6:.1f} um/s at {temp:.0f} K")
print(f"activation energy of glide: {activation:.1f} eV")
print("EXAMPLE RESULTS")
print(f"Burgers vector b: {b*1e9:.3f} nm")
print(f"effective component b_eff: {b_eff*1e9:.3f} nm")
print(f"terminal line density: {rho_max*1e-6:.3f} per um")
print(f"terminal line spacing: {1e6/rho_max:.2f} um")
print(f"maximum strain relief per axis: {relief:.3e}")
print(f"the same in percent: {relief*100:.4f} %")
print(f"relieved biaxial stress: {relief*biaxial_modulus*1e-6:.1f} MPa")
print(f"relief if final density is used throughout: {relief/np.sqrt(2):.3e}")
print(f"mean glide length: {glide*1e6:.0f} um")
print(f"time scale tau: {tau:.0f} s")
print(f"time to 95 % of the limit: {time95:.0f} s")
print(f"misfit strain: {misfit:.3e}")
print(f"relief / misfit: {relief/misfit*100:.2f} %")
print(f"equilibrium residual strain: {strain_eq:.3e}")
print(f"equilibrium relief: {excess:.3e}")
print(f"N0 needed for equilibrium relief: {N_full*1e-4:.2e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"excess strain used up at the limit: {relief/excess*100:.2f} %")
print(f"relief change if p ~ 1/(excess strain): {relief_change*100:.2f} %")
print(f"threads reaching the wafer edge: {edge_share*100:.3f} %")
print(f"opposite threads met per thread: {meetings(N0):.3f}")
print(f"the same at the N0 for equilibrium: {meetings(N_full):.2f}")
print(f"slower glide at {temp_low:.0f} K, factor: {slowdown:.0f}")
print(f"time to 95 % at {temp_low:.0f} K: {time95*slowdown/3600:.1f} h")
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 92, in <module>
    assert abs(uneq[2] / uneq[3] - 1) > 0.05          # the arrays really differ
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed assertion was a side condition of the rate-equation test: the two terminal line densities were to differ by more than 5 %. In the chosen case the x array had fewer threads (40:60) but twice the glide speed; the two effects nearly cancel, so the densities came out almost equal, and the derived law was not at fault. The check that the densities differ now uses a 60:40 case in which the larger array is also the faster one, with the same 5 % threshold, and the printed rate-equation values are those of this case. The old 40:60 case is kept in the tests of the invariant and of the terminal product, and no tolerance is changed.

The change:

```diff
@@ -88,9 +88,11 @@
 
 p_ode = 0.3
-uneq = integrate_rates(0.4, 0.6, 2.0, 1.0, p_ode, 300.0)
-assert abs(uneq[2] * uneq[3] * p_ode - 1) < 1e-5
-assert abs(uneq[2] / uneq[3] - 1) > 0.05          # the arrays really differ
-part = integrate_rates(0.4, 0.6, 2.0, 1.0, p_ode, 1.5)
-assert abs(part[0] + part[1] + p_ode * part[2] * part[3] - 1) < 1e-7
+for part_x in (0.4, 0.6):                         # x threads are twice as fast
+    uneq = integrate_rates(part_x, 1 - part_x, 2.0, 1.0, p_ode, 300.0)
+    assert abs(uneq[2] * uneq[3] * p_ode - 1) < 1e-5
+    part = integrate_rates(part_x, 1 - part_x, 2.0, 1.0, p_ode, 1.5)
+    assert abs(part[0] + part[1] + p_ode * part[2] * part[3] - 1) < 1e-7
+# last case: the larger array is also the faster one, so the densities differ
+assert abs(uneq[2] / uneq[3] - 1) > 0.05
 half_way = integrate_rates(0.5, 0.5, 1.0, 1.0, p_ode, 2 / np.sqrt(p_ode))
 assert abs(half_way[2] * np.sqrt(p_ode) - np.tanh(1)) < 1e-7
@@ -151,5 +153,5 @@
 print(f"density at t = tau / terminal prediction, p = 0.02: {sim_002[2]:.3f}")
 print(f"tanh(1): {np.tanh(1):.3f}")
-print("RATE EQUATIONS, threads 40:60, speeds 2:1, p = 0.3, N0 = 1")
+print("RATE EQUATIONS, threads 60:40, speeds 2:1, p = 0.3, N0 = 1")
 print(f"terminal rho_x, rho_y: {uneq[2]:.4f}, {uneq[3]:.4f}")
 print(f"p rho_x rho_y / N0: {uneq[2] * uneq[3] * p_ode:.6f}")
```

Output now:

```
SIMULATION, each value divided by the mean-field prediction
terminal density, p = 0.02, equal arrays: 1.006
terminal density, p = 0.10, equal arrays: 1.000
terminal density, p = 1, equal arrays: 1.022
geometric mean density, p = 0.10, threads 40:60: 1.003
crossings per area / (rho_x rho_y), p = 0.02: 1.002
density at t = tau / terminal prediction, p = 0.02: 0.760
tanh(1): 0.762
RATE EQUATIONS, threads 60:40, speeds 2:1, p = 0.3, N0 = 1
terminal rho_x, rho_y: 3.6874, 0.9040
p rho_x rho_y / N0: 1.000000
EXAMPLE INPUTS (rough typical values)
lattice constants Si, Ge: 0.543, 0.566 nm
Ge fraction: 0.20
initial threads N0: 1.0e+06 cm^-2
blocking probability p: 0.02
film thickness: 100 nm
wafer width: 200 mm
Poisson ratio: 0.28
biaxial modulus: 180 GPa
glide speed: 1.0 um/s at 823 K
activation energy of glide: 2.2 eV
EXAMPLE RESULTS
Burgers vector b: 0.384 nm
effective component b_eff: 0.192 nm
terminal line density: 0.707 per um
terminal line spacing: 1.41 um
maximum strain relief per axis: 1.357e-04
the same in percent: 0.0136 %
relieved biaxial stress: 24.4 MPa
relief if final density is used throughout: 9.599e-05
mean glide length: 141 um
time scale tau: 141 s
time to 95 % of the limit: 259 s
misfit strain: 8.471e-03
relief / misfit: 1.60 %
equilibrium residual strain: 1.457e-03
equilibrium relief: 7.015e-03
N0 needed for equilibrium relief: 2.67e+09 cm^-2
NEGLECTED EFFECTS
excess strain used up at the limit: 1.94 %
relief change if p ~ 1/(excess strain): -0.64 %
threads reaching the wafer edge: 0.071 %
opposite threads met per thread: 0.035
the same at the N0 for equilibrium: 1.83
slower glide at 723 K, factor: 73
time to 95 % at 723 K: 5.3 h
no test failed
```
